# Local Spectral Moments of the Hubbard Model in an Electric Field: a numerical check

```python
# Result under test: local spectral moments of the one-band Hubbard model in a
# uniform field (Peierls phases), at average time T:
#   m0 = 1,  m1 = -mu + U n,  m2 = S + mu^2 - 2 mu U n + U^2 n,
# S = sum of squared hoppings from the site, n = density of the opposite spin at T.
# The moments are found by propagating a cluster in Fock space, transforming the
# two-time anticommutator to frequency, and integrating over frequency.
# Energies are in eV, internal times in hbar/eV. theta(t) = phase of a hop j -> j+1.
import numpy as np
from functools import lru_cache
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import jv

hop, U, a_nm, field_MVcm, temperature = 0.5, 4.0, 0.39, 10.0, 300.0
kT = const.k * temperature / const.e
field_V_per_nm = field_MVcm * 1e8 * 1e-9
bloch = field_V_per_nm * a_nm            # e E a in eV
hbar_fs = const.hbar / const.e * 1e15    # hbar in eV fs
T_avg, window = 6.4, 8.0
omega = np.arange(-30.0, 30.0001, 0.05)


@lru_cache(maxsize=None)
def fock(L):
    """Jordan-Wigner annihilators: modes 0..L-1 spin up, L..2L-1 spin down."""
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for m in range(2 * L):
        mat = np.eye(1)
        for q in range(2 * L):
            mat = np.kron(mat, sign if q < m else lower if q == m else one)
        ops.append(mat)
    occ = np.array([np.diag(c.T @ c) for c in ops])
    return ops, occ


def spectrum(L, n_up, n_dn, mu, theta=None, site=0, weights=None, ring=True,
             V=0.0, scalar=0.0, temp=kT, dt=0.02):
    """Return moments 0..2, opposite-spin density at T, and A(T, omega)."""
    ops, occ = fock(L)
    total = occ[:L] + occ[L:]
    bonds = [(j, (j + 1) % L) for j in range(L if ring else L - 1)]
    hop_op = sum(ops[s + k].T @ ops[s + j] for j, k in bonds for s in (0, L))
    diag0 = U * (occ[:L] * occ[L:]).sum(0) - mu * total.sum(0)
    diag0 = diag0 + V * sum(total[j] * total[k] for j, k in bonds)
    tilt = scalar * (np.arange(L)[:, None] * total).sum(0)
    half = int(round(T_avg / dt))
    steps = 2 * half

    def sector(nu):
        return np.where((np.rint(occ[:L].sum(0)) == nu)
                        & (np.rint(occ[L:].sum(0)) == n_dn))[0]

    def hamiltonian(idx, phase, diagonal):
        k = hop_op[np.ix_(idx, idx)]
        return (-hop * (np.exp(1j * phase) * k + np.exp(-1j * phase) * k.T)
                + np.diag(diagonal[idx]))

    def propagate(idx):
        out = np.empty((steps + 1, len(idx), len(idx)), complex)
        out[0] = np.eye(len(idx))
        step = None
        for s in range(steps):
            if step is None or theta is not None:
                phase = 0.0 if theta is None else theta((s + 0.5) * dt)
                e, v = np.linalg.eigh(hamiltonian(idx, phase, diag0 + tilt))
                step = (v * np.exp(-1j * e * dt)) @ v.conj().T
            out[s + 1] = step @ out[s]
        return out

    mid, more, less = sector(n_up), sector(n_up + 1), sector(n_up - 1)
    e, v = np.linalg.eigh(hamiltonian(mid, 0.0, diag0))   # state before the field
    p = np.exp(-(e - e[0]) / temp)
    rho = (v * (p / p.sum())) @ v.conj().T
    if weights is None:
        weights = np.eye(L)[site]
    ann = sum(w * c for w, c in zip(weights, ops[:L]))
    u_mid, u_more, u_less = propagate(mid), propagate(more), propagate(less)
    add = (u_more.conj().transpose(0, 2, 1)
           @ ann.conj().T[np.ix_(more, mid)] @ u_mid)
    rem = u_less.conj().transpose(0, 2, 1) @ ann[np.ix_(less, mid)] @ u_mid
    corr = (np.einsum('qab,qab->q', add.conj(), add[::-1] @ rho)
            + np.einsum('qab,qab->q', rem[::-1].conj(), rem @ rho))
    tau = 2 * dt * np.arange(-half, half + 1)
    # The window is flat to seventh order at tau = 0: moments 0..2 are untouched.
    corr = corr * np.exp(-(tau / window) ** 8)
    A = (np.exp(1j * np.outer(omega, tau)) @ corr).real * 2 * dt / (2 * np.pi)
    dw = omega[1] - omega[0]
    mom = np.array([np.sum(omega ** q * A) * dw for q in range(3)])
    rho_T = u_mid[half] @ rho @ u_mid[half].conj().T
    dens = float(np.sum(np.diag(rho_T).real * occ[L + site][mid]))
    return mom, dens, A


def formula(n, mu, S):
    return np.array([1.0, -mu + U * n, S + mu**2 - 2 * mu * U * n + U**2 * n])


def variance(m):
    return m[2] - m[1] ** 2


def constant(t):
    return bloch * t


photon = 1.0


def oscillating(t):
    return bloch / photon * (1 - np.cos(photon * t))


TOL = 5e-4   # second-order time stepping with dt = 0.02 hbar/eV
S_ring = 2 * hop**2
dw = omega[1] - omega[0]

# Half filling, field off and on, hot state, and a coarser time step.
off, n_off, A_off = spectrum(4, 2, 2, U / 2)
on, n_on, A_on = spectrum(4, 2, 2, U / 2, constant)
hot, n_hot, _ = spectrum(4, 2, 2, U / 2, temp=10 * kT)
coarse, _, _ = spectrum(4, 2, 2, U / 2, constant, dt=0.04)
for m, n in ((off, n_off), (on, n_on), (hot, n_hot)):
    assert abs(n - 0.5) < 1e-8
    assert np.allclose(m, formula(0.5, U / 2, S_ring), atol=TOL, rtol=0)

# Other fillings, other ring length, constant and oscillating fields.
mu_d = 1.0
d_off, nd_off, Ad_off = spectrum(4, 2, 1, mu_d)
d_on, nd_on, Ad_on = spectrum(4, 2, 1, mu_d, constant)
d_ac, nd_ac, _ = spectrum(4, 2, 1, mu_d, oscillating)
three, n_three, _ = spectrum(3, 1, 1, mu_d, constant)
for m, n, expected in ((d_off, nd_off, 1/4), (d_on, nd_on, 1/4),
                       (d_ac, nd_ac, 1/4), (three, n_three, 1/3)):
    assert abs(n - expected) < 1e-8
    assert np.allclose(m, formula(expected, mu_d, S_ring), atol=TOL, rtol=0)
change_half = np.sum(abs(A_on - A_off)) * dw
change_doped = np.sum(abs(Ad_on - Ad_off)) * dw
assert change_doped > 0.02               # the spectrum itself does change

# Moments at fixed canonical k keep the field; at fixed k - theta(T) it drops out.
k = np.pi / 2
k_on, _, _ = spectrum(4, 2, 1, mu_d, constant,
                      weights=np.exp(-1j * k * np.arange(4)) / 2)
band = -2 * hop * np.cos(k - constant(T_avg))
band_off = -2 * hop * np.cos(k)
k_formula = np.array([1.0, band - mu_d + U / 4,
                      (band - mu_d)**2 + 2 * (band - mu_d) * U / 4 + U**2 / 4])
assert np.allclose(k_on, k_formula, atol=1e-3, rtol=0)
assert abs(band - band_off) > 0.1

# Open chain, end site: density moves, moments follow; scalar gauge shifts energy.
o_off, no_off, _ = spectrum(4, 2, 1, mu_d, site=3, ring=False)
o_on, no_on, _ = spectrum(4, 2, 1, mu_d, constant, site=3, ring=False)
o_sc, no_sc, _ = spectrum(4, 2, 1, mu_d, site=3, ring=False, scalar=bloch)
assert np.allclose(o_off, formula(no_off, mu_d, hop**2), atol=TOL, rtol=0)
assert np.allclose(o_on, formula(no_on, mu_d, hop**2), atol=TOL, rtol=0)
assert abs(no_on - no_off) > 0.01
assert abs(no_sc - no_on) < TOL
assert abs(o_sc[1] - o_on[1] - 3 * bloch) < 1e-3
assert abs(variance(o_sc) - variance(o_on)) < 3e-3   # errors of m1 enter doubled

# U = 0 chain in the scalar gauge: Wannier-Stark ladder by diagonalization.
sites, probe = 121, 60
level = bloch * (np.arange(sites) - 58)
chain = np.diag(level) - hop * (np.eye(sites, k=1) + np.eye(sites, k=-1))
e, v = np.linalg.eigh(chain)
w = v[probe] ** 2
for m in range(-8, 9):
    nearest = np.argmin(abs(e - level[probe] - m * bloch))
    assert abs(e[nearest] - level[probe] - m * bloch) < 1e-8
    assert abs(w[nearest] - jv(m, 2 * hop / bloch) ** 2) < 1e-8
ladder2, ladder4 = (np.sum(w * (e - level[probe]) ** q) for q in (2, 4))
assert abs(ladder2 - 2 * hop**2) < 1e-8
assert abs(ladder4 - 6 * hop**4 - 2 * hop**2 * bloch**2) < 1e-7
free = -2 * hop * np.cos(2 * np.pi * np.arange(400) / 400)
free4 = np.mean(free ** 4)
assert abs(free4 - 6 * hop**4) < 1e-10

# Neglected: dipole coupling to another orbital, 2 eV away.
dipole_nm, other_gap = 0.05, 2.0
g = field_V_per_nm * dipole_nm
bigger = np.zeros((sites + 1, sites + 1))
bigger[:sites, :sites] = chain
bigger[sites, sites] = level[probe] + other_gap
bigger[probe, sites] = bigger[sites, probe] = g
e2, v2 = np.linalg.eigh(bigger)
dipole_extra = np.sum(v2[probe]**2 * (e2 - level[probe])**2) - ladder2
assert abs(dipole_extra - g**2) < 1e-8

# Neglected: repulsion V between neighbours, which lets the field back in.
V_nn = 0.5
v_off = variance(spectrum(4, 2, 2, U / 2, V=V_nn)[0])
v_on = variance(spectrum(4, 2, 2, U / 2, constant, V=V_nn)[0])
vd_off = variance(spectrum(4, 2, 1, mu_d, V=V_nn)[0])
vd_on = variance(spectrum(4, 2, 1, mu_d, constant, V=V_nn)[0])
assert abs(vd_on - vd_off) > 0.01


# Neglected: Landau-Zener tunnelling to another band (opposite band slopes).
def landau_zener(gap, sweep):
    return np.exp(-2 * np.pi * (gap / 2) ** 2 / sweep)


def two_level(t, y):
    return -1j * np.array([0.5 * t * y[0] + 0.4 * y[1],
                           0.4 * y[0] - 0.5 * t * y[1]])


lz = solve_ivp(two_level, (-40, 40), np.array([1, 0], complex),
               method='DOP853', rtol=1e-7, atol=1e-9)
# A finite sweep leaves ripples of a few hundredths.
assert abs(abs(lz.y[0, -1]) ** 2 - landau_zener(0.8, 1.0)) < 0.04
tunnel = landau_zener(other_gap, 4 * hop * bloch)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def triple(label, m):
    print(f"{label}: {m[0]:.4f}, {m[1]:.4f} eV, {m[2]:.4f} eV^2")


show("hopping t (rough)", hop, "eV", 2)
show("repulsion U (rough)", U, "eV", 2)
show("lattice constant a (rough)", a_nm, "nm", 2)
show("field E", field_MVcm, "MV/cm", 1)
show("Bloch energy eEa", bloch, "eV")
show("temperature", temperature, "K", 0)
show("thermal energy kT", kT, "eV")
show("average time T after switch-on", T_avg * hbar_fs, "fs", 3)
show("time window scale", window * hbar_fs, "fs", 3)
show("half filling: chemical potential", U / 2, "eV", 2)
show("half filling: density per spin at T", n_on)
triple("half filling, formula m0,m1,m2", formula(0.5, U / 2, S_ring) + 0.0)
triple("half filling, field off", off)
triple("half filling, field on", on)
triple("half filling, field off, 3000 K", hot)
show("half filling, rms width, field on", np.sqrt(variance(on)), "eV")
print(f"m2 shift, time step doubled: {coarse[2] - on[2]:.1e} eV^2")
show("half filling, integral |A_on - A_off|", change_half)
show("doped: chemical potential", mu_d, "eV", 2)
show("doped: opposite-spin density at T", nd_on)
triple("doped, formula", formula(0.25, mu_d, S_ring))
triple("doped, field off", d_off)
triple("doped, constant field", d_on)
show("photon energy of oscillating field", photon, "eV", 2)
triple("doped, oscillating field", d_ac)
triple("three-site ring, n = 1/3, field on", three)
show("doped, integral |A_on - A_off|", change_doped)
show("k = pi/(2a): band energy, field off", band_off + 0.0, "eV")
show("k = pi/(2a): band energy at T, field on", band, "eV")
triple("k = pi/(2a): moments, field on", k_on)
triple("k = pi/(2a): formula, field on", k_formula)
show("open end site: density, field off", no_off)
show("open end site: density, field on", no_on)
triple("open end site, field off", o_off)
triple("open end site, field on", o_on)
triple("open end site, formula, field on", formula(no_on, mu_d, hop**2))
triple("open end site, scalar gauge", o_sc)
show("local potential of end site", 3 * bloch, "eV")
show("U=0 ladder: second moment", ladder2, "eV^2")
show("U=0 ladder: fourth moment, field on", ladder4, "eV^4")
show("U=0 band: fourth moment, field off", free4, "eV^4")
show("neighbour repulsion V (rough)", V_nn, "eV", 2)
show("with V, half filling: variance, off", v_off, "eV^2")
show("with V, half filling: variance, on", v_on, "eV^2")
show("with V, doped: variance, off", vd_off, "eV^2")
show("with V, doped: variance, on", vd_on, "eV^2")
show("interorbital dipole length (rough)", dipole_nm, "nm", 2)
show("dipole coupling g", g, "eV")
show("dipole addition to m2", dipole_extra, "eV^2", 5)
show("gap to another band (rough)", other_gap, "eV", 2)
print(f"Landau-Zener probability per crossing: {tunnel:.1e}")
print("finished without a failed check")
```

Printed output:

```
hopping t (rough): 0.50 eV
repulsion U (rough): 4.00 eV
lattice constant a (rough): 0.39 nm
field E: 10.0 MV/cm
Bloch energy eEa: 0.3900 eV
temperature: 300 K
thermal energy kT: 0.0259 eV
average time T after switch-on: 4.213 fs
time window scale: 5.266 fs
half filling: chemical potential: 2.00 eV
half filling: density per spin at T: 0.5000
half filling, formula m0,m1,m2: 1.0000, 0.0000 eV, 4.5000 eV^2
half filling, field off: 1.0000, -0.0000 eV, 4.5000 eV^2
half filling, field on: 1.0000, 0.0000 eV, 4.5000 eV^2
half filling, field off, 3000 K: 1.0000, -0.0000 eV, 4.5000 eV^2
half filling, rms width, field on: 2.1213 eV
m2 shift, time step doubled: 7.6e-06 eV^2
half filling, integral |A_on - A_off|: 0.6341
doped: chemical potential: 1.00 eV
doped: opposite-spin density at T: 0.2500
doped, formula: 1.0000, 0.0000 eV, 3.5000 eV^2
doped, field off: 1.0000, -0.0000 eV, 3.5000 eV^2
doped, constant field: 1.0000, 0.0000 eV, 3.5000 eV^2
photon energy of oscillating field: 1.00 eV
doped, oscillating field: 1.0000, 0.0000 eV, 3.5000 eV^2
three-site ring, n = 1/3, field on: 1.0000, 0.3333 eV, 4.1667 eV^2
doped, integral |A_on - A_off|: 1.0721
k = pi/(2a): band energy, field off: -0.0000 eV
k = pi/(2a): band energy at T, field on: -0.6017 eV
k = pi/(2a): moments, field on: 1.0000, -0.6017 eV, 3.3620 eV^2
k = pi/(2a): formula, field on: 1.0000, -0.6017 eV, 3.3620 eV^2
open end site: density, field off: 0.1394
open end site: density, field on: 0.1037
open end site, field off: 1.0000, -0.4423 eV, 2.3654 eV^2
open end site, field on: 1.0000, -0.5852 eV, 2.0796 eV^2
open end site, formula, field on: 1.0000, -0.5852 eV, 2.0796 eV^2
open end site, scalar gauge: 1.0000, 0.5848 eV, 2.0791 eV^2
local potential of end site: 1.1700 eV
U=0 ladder: second moment: 0.5000 eV^2
U=0 ladder: fourth moment, field on: 0.4511 eV^4
U=0 band: fourth moment, field off: 0.3750 eV^4
neighbour repulsion V (rough): 0.50 eV
with V, half filling: variance, off: 4.5462 eV^2
with V, half filling: variance, on: 4.5198 eV^2
with V, doped: variance, off: 3.6190 eV^2
with V, doped: variance, on: 3.2886 eV^2
interorbital dipole length (rough): 0.05 nm
dipole coupling g: 0.0500 eV
dipole addition to m2: 0.00250 eV^2
gap to another band (rough): 2.00 eV
Landau-Zener probability per crossing: 3.2e-04
finished without a failed check
```
